# The Squared Dirac–Coulomb Equation and Its Non-Integer Angular Momentum

The Schrödinger equation for one electron at a point nucleus with \(Z=65\) puts all \(n=2\) states at \(-528.1\) hartree. The Dirac equation puts \(2p_{1/2}\) at \(-570.4\) and \(2p_{3/2}\) at \(-535.8\) hartree. Treating the difference as a small correction misses the changed behaviour at the nucleus, where the integer power of \(r\) is lost. The Dirac equation contains this behaviour in two coupled radial functions. Squaring the equation and diagonalising its \(1/r^2\) term gives two separate equations of Schrödinger form. The information lost in squaring must then be put back.

## From the Dirac equation to the Temple operator

Hartree atomic units are used, with \(c=1/\alpha\). The nucleus is a fixed point charge, and \(E\) includes the rest energy \(c^2\). Define
\[
W=E+\frac Zr,\quad D=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2,\quad \zeta=\frac Zc. \tag{1}
\]
The Dirac equation is \((W-D)\psi=0\). Multiplying from the left by \(W+D\) gives
\[
\big(W^2-D^2-[W,D]\big)\psi=0. \tag{2}
\]
The anticommuting Dirac matrices give \(D^2=c^2p^2+c^4\). Since \([W,\mathbf p]=i\nabla W\) and \(\nabla W=-Z\hat{\mathbf r}/r^2\),
\[
[W,D]=-\,\frac{icZ\alpha_r}{r^2},\qquad \alpha_r=\boldsymbol\alpha\cdot\hat{\mathbf r}. \tag{3}
\]
Insert this in (2), divide by \(-c^2\), and use \(p^2=-r^{-1}\partial_r^2r+L^2/r^2\):
\[
\left[-\frac1r\partial_r^2r+\frac{L^2-\zeta^2-i\zeta\alpha_r}{r^2}-\frac{2\zeta E}{cr}\right]\psi=\left(\frac{E^2}{c^2}-c^2\right)\psi. \tag{4}
\]
The term \(-\zeta^2\) comes from the square of the potential, and \(-i\zeta\alpha_r\) from the electric field acting on the spinor. Both scale as \(1/r^2\), like the centrifugal term.

To combine the three, let \(K'=1+\boldsymbol\Sigma\cdot\mathbf L\). From \(\mathbf L\times\mathbf L=i\mathbf L\) one finds \((\boldsymbol\Sigma\cdot\mathbf L)^2=L^2-\boldsymbol\Sigma\cdot\mathbf L\), so
\[
L^2=K'(K'-1). \tag{5}
\]
Also \(J^2=L^2+\boldsymbol\Sigma\cdot\mathbf L+\tfrac34=K'^2-\tfrac14\). Hence \(K'^2=(j+\tfrac12)^2\equiv k^2\).

Next, \(K'\) anticommutes with \(\alpha_r\). For Pauli matrices and \(\mathbf n=\hat{\mathbf r}\), use \(L_in_j=n_jL_i+i\epsilon_{ijk}n_k\):
\[
\{\boldsymbol\sigma\cdot\mathbf L,\sigma_r\}=2\,\mathbf n\cdot\mathbf L+i\epsilon_{ijk}\sigma_i\sigma_jn_k=-2\sigma_r. \tag{6}
\]
Here \(\mathbf n\cdot\mathbf L=0\) and \(\epsilon_{ijk}\sigma_i\sigma_j=2i\sigma_k\). Thus \(\{1+\boldsymbol\sigma\cdot\mathbf L,\sigma_r\}=0\). The matrix that turns \(\Sigma_r\) into \(\alpha_r\) commutes with \(\boldsymbol\Sigma\) and \(\mathbf L\), so \(\{K',\alpha_r\}=0\) as well.

Now define the Temple operator
\[
\Lambda=-K'-i\zeta\alpha_r. \tag{7}
\]
Its square has no cross term, and \(\alpha_r^2=1\), so
\[
\Lambda^2=K'^2-\zeta^2=k^2-\zeta^2\equiv\gamma^2, \tag{8}
\]
\[
\Lambda(\Lambda+1)=K'^2-K'-\zeta^2-i\zeta\alpha_r=L^2-\zeta^2-i\zeta\alpha_r. \tag{9}
\]
The numerator in (4) is therefore \(\Lambda(\Lambda+1)\). For \(0<\zeta<k\), \(\gamma\) is real and positive, and (8) allows the eigenvalues \(\pm\gamma\). They give
\[
\Lambda=+\gamma:\ l=\gamma,\qquad \Lambda=-\gamma:\ l=\gamma-1, \tag{10}
\]
because \((-\gamma)(-\gamma+1)=(\gamma-1)\gamma\). The number \(l\) labels an effective centrifugal term. The true angular momentum \(j\) remains half-integer.

The operator \(\Lambda\) is not Hermitian, since \(i\zeta\alpha_r\) is anti-Hermitian. Real eigenvalues are still possible, but its eigenvectors need not be orthogonal. At \(\zeta=k\), (8) gives \(\Lambda^2=0\) although \(\Lambda\ne0\), so \(\Lambda\) cannot be diagonalised.

## Diagonalisation in the radial problem

Let \(\Omega_\kappa\) be the spinor spherical harmonics, with \(|\kappa|=k\),
\[
(1+\boldsymbol\sigma\cdot\mathbf L)\Omega_\kappa=-\kappa\Omega_\kappa,\quad \sigma_r\Omega_\kappa=-\Omega_{-\kappa},\quad
\psi=\frac1r\begin{pmatrix}P\,\Omega_\kappa\\ iQ\,\Omega_{-\kappa}\end{pmatrix}. \tag{11}
\]
From \(\sigma_r^2=1\) and \(\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\mathbf n\cdot\mathbf p+i\boldsymbol\sigma\cdot(\mathbf n\times\mathbf p)\) follows \(\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)\). Hence
\[
\boldsymbol\sigma\cdot\mathbf p\,\frac{P\Omega_\kappa}{r}=\frac{i\Omega_{-\kappa}}r\Big(P'+\frac{\kappa P}r\Big),\quad
\boldsymbol\sigma\cdot\mathbf p\,\frac{iQ\Omega_{-\kappa}}r=-\frac{\Omega_\kappa}r\Big(Q'-\frac{\kappa Q}r\Big). \tag{12}
\]
The two halves of \((W-D)\psi=0\) are then
\[
(W-c^2)P+c\Big(Q'-\frac{\kappa Q}r\Big)=0,\quad (W+c^2)Q-c\Big(P'+\frac{\kappa P}r\Big)=0. \tag{13}
\]
Solved for the derivatives, with \(u=(P,Q)^T\), they read
\[
u'=\Big(-\frac{\Lambda}r+M\Big)u,\quad
\Lambda=\begin{pmatrix}\kappa&-\zeta\\ \zeta&-\kappa\end{pmatrix},\quad
M=\begin{pmatrix}0&A\\B&0\end{pmatrix}, \tag{14}
\]
where \(A=c+E/c\) and \(B=c-E/c\). This \(2\times2\) matrix is the Temple operator acting on (11): \(-K'\) gives the diagonal, and \(-i\zeta\alpha_r\) gives the rest. It governs the first-order equation too.

Differentiating (14) once more gives
\[
u''=\left[\frac{\Lambda(\Lambda+1)}{r^2}-\frac{\Lambda M+M\Lambda}{r}+M^2\right]u. \tag{15}
\]
Matrix multiplication yields \(\Lambda M+M\Lambda=\zeta(A-B)=2\zeta E/c\) and \(M^2=AB=c^2-E^2/c^2\equiv\lambda^2\), both times the unit matrix. Only \(\Lambda(\Lambda+1)\) still couples \(P\) and \(Q\) in (15).

The vectors \((\zeta,\kappa-\gamma)^T\) and \((\zeta,\kappa+\gamma)^T\) are eigenvectors of \(\Lambda\) with eigenvalues \(+\gamma\) and \(-\gamma\). For the first row, \(\kappa\zeta-\zeta(\kappa\mp\gamma)=\pm\gamma\zeta\); the second row follows from \(\zeta^2=(\kappa-\gamma)(\kappa+\gamma)\). Therefore set
\[
P=\zeta(w_++w_-),\qquad Q=(\kappa-\gamma)w_++(\kappa+\gamma)w_-, \tag{16}
\]
with inverse
\[
w_+=\frac{(\kappa+\gamma)P-\zeta Q}{2\zeta\gamma},\qquad w_-=\frac{\zeta Q-(\kappa-\gamma)P}{2\zeta\gamma}. \tag{17}
\]
Equation (15) becomes, with \(l=\gamma\) for \(w_+\) and \(l=\gamma-1\) for \(w_-\),
\[
w''=\left[\frac{l(l+1)}{r^2}-\frac{2\zeta E}{cr}+\lambda^2\right]w. \tag{18}
\]
Multiplication by \(-\tfrac12\) and rearrangement give the Schrödinger form
\[
\left[-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac{Z_{\rm eff}}r\right]w=\mathcal E w,\quad
Z_{\rm eff}=\frac{ZE}{c^2},\quad \mathcal E=\frac{E^2-c^4}{2c^2}. \tag{19}
\]
Since \(E\) appears in the charge as well as in \(\mathcal E\), (19) is not an ordinary eigenvalue problem in \(E\).

## What squaring leaves out

Equation (2) is also satisfied if \((W-D)\psi\) is a nonzero function annihilated by \(W+D\). Equation (18) alone also leaves the relative size of \(w_+\) and \(w_-\) free. The first-order equation removes both ambiguities.

Applying \(M\) to the eigenvectors in (16) and projecting with (17) gives
\[
w_+'=-\Big(\frac\gamma r-g\Big)w_++b_+w_-,\quad
w_-'=\Big(\frac\gamma r-g\Big)w_-+b_-w_+,\quad g=\frac{\zeta E}{c\gamma}. \tag{20}
\]
For instance, \(M(\zeta,\kappa+\gamma)^T=(A(\kappa+\gamma),B\zeta)^T\), whose \(w_+\) part is
\[
b_+=\frac{(\kappa+\gamma)^2A-\zeta^2B}{2\zeta\gamma}
=\frac{(\kappa+\gamma)(\kappa E/c+\gamma c)}{\zeta\gamma}, \tag{21}
\]
by \(\zeta^2=(\kappa+\gamma)(\kappa-\gamma)\), \(A-B=2E/c\) and \(A+B=2c\). Similarly, the \(w_-\) part of \(M(\zeta,\kappa-\gamma)^T\) is
\[
b_-=\frac{\zeta^2B-(\kappa-\gamma)^2A}{2\zeta\gamma}
=\frac{(\kappa-\gamma)(\gamma c-\kappa E/c)}{\zeta\gamma}. \tag{22}
\]
The diagonal parts are \(\pm\zeta(A-B)/(2\gamma)=\pm g\). Thus \(M\) mixes the sectors, and a Dirac state generally contains both values of \(l\).

Near the origin, (14) has solutions that behave as \(r^\gamma\) and \(r^{-\gamma}\). The second must be excluded. For \(k=1\), this is less obvious from (18): with \(l=\gamma-1\) its two behaviours are \(w_-\sim r^\gamma\) and \(w_-\sim r^{1-\gamma}\), and both vanish at the origin. But inserting the latter in (20) gives
\[
w_+\simeq\frac{1-2\gamma}{b_-}\,r^{-\gamma}. \tag{23}
\]
Its norm diverges at the origin if \(\gamma>\tfrac12\), that is, if \(\zeta<\sqrt3/2\). For \(\sqrt3/2<\zeta<1\) it is square integrable, and a further condition is needed: finite \(\langle1/r\rangle\) excludes it, because \(\int_0 r^{-2\gamma-1}dr\) diverges. For \(k\ge2\) and \(\zeta<1\), \(\gamma>\sqrt3\), and square integrability suffices.

## Bound states

For a bound state, \(|E|<c^2\) and \(\lambda>0\). Put \(w=r^{l+1}e^{-\lambda r}v(x)\), \(x=2\lambda r\), in (18). The \(1/r^2\) and constant terms cancel, leaving
\[
xv''+(2l+2-x)v'-(l+1-N)v=0,\qquad N=\frac{\zeta E}{c\lambda}. \tag{24}
\]
The solution regular at the origin is \({}_1F_1(l+1-N;2l+2;x)\). Unless its series terminates, it grows as \(e^x\) up to a power, and \(w\) grows as \(e^{\lambda r}\).

The function \(w_-\) cannot vanish identically. If it did, (20) would leave \(w_+\propto r^{-\gamma}e^{gr}\), which is inadmissible. Its series must therefore terminate:
\[
N=n_r+\gamma,\qquad n_r=0,1,2,\ldots \tag{25}
\]
Since \(N>0\), (24) requires \(E>0\). Squaring \(N\lambda=\zeta E/c\) gives \(N^2(c^2-E^2/c^2)=\zeta^2E^2/c^2\), and hence
\[
E=\frac{c^2}{\sqrt{1+\zeta^2/N^2}}. \tag{26}
\]

The case \(n_r=0\) needs care. Then \(\lambda=g\) and \(w_-=r^\gamma e^{-gr}\), so (20) demands \(b_-w_+=0\). Equation (26) gives \(E=c^2\gamma/k\).

- For \(\kappa=-k\), (22) gives \(b_-\neq0\), hence \(w_+=0\). This is consistent because (21) gives \(b_+=0\). The state exists.
- For \(\kappa=+k\), \(b_-=0\) but \(b_+\ne0\). Integrating the first equation of (20) gives \(w_+=b_+r^{-\gamma}e^{gr}\int_0^rs^{2\gamma}e^{-2gs}ds\), which grows at large \(r\). The state does not exist.

For \(n_r\ge1\), \(E>c^2\gamma/k\), so \(b_-\ne0\) for either sign of \(\kappa\). Define \(w_+\) by the second equation of (20). Differentiate it, use (18) for \(w_-''\), and use \(b_+b_-=\lambda^2-g^2\), which follows from (21) and (22). The result is the first equation of (20), so every such \(w_-\) yields a Dirac solution.

The companion obeys (18) with \(l=\gamma\), and its regular solution starts as \(d\,r^{\gamma+1}\). With \(w_-\simeq r^\gamma\), the leading terms of (20) give \((\gamma+1)d=-\gamma d+b_+\). Up to a common factor,
\[
\begin{aligned}
w_-&=r^\gamma e^{-\lambda r}{}_1F_1(-n_r;2\gamma;2\lambda r),\\
w_+&=\frac{b_+}{2\gamma+1}r^{\gamma+1}e^{-\lambda r}{}_1F_1(1-n_r;2\gamma+2;2\lambda r),
\end{aligned} \tag{27}
\]
with \(w_+=0\) for \(n_r=0\). The companion has radial number \(n_r-1\) and angular number \(\gamma\), which give the same \(N\).

## Sector contributions and the nonrelativistic limit

Squaring (16) and using \(\zeta^2+(\kappa\mp\gamma)^2=2\kappa(\kappa\mp\gamma)\) gives
\[
P^2+Q^2=2\kappa(\kappa-\gamma)w_+^2+2\kappa(\kappa+\gamma)w_-^2+4\zeta^2w_+w_-. \tag{28}
\]
The cross term is the consequence of non-orthogonal eigenvectors. The first two contributions are therefore not probabilities, and one of them may exceed 1.

Their ratio follows from (20). In \((w_+w_-)'\) the diagonal terms cancel, leaving \(b_+w_-^2+b_-w_+^2\). The product vanishes at both ends, so \(\int w_+^2dr/\int w_-^2dr=-b_+/b_-\) for \(n_r\ge1\). With (21), (22) and (28), the contributions \(S_\pm\) of the squared terms satisfy
\[
\frac{S_+}{S_-}=\frac{\kappa E+\gamma c^2}{\kappa E-\gamma c^2}. \tag{29}
\]
Reversing \(\kappa\) inverts this ratio.

As \(\zeta\to0\), \(\gamma\to k\) and \(E\to c^2\). For \(\kappa>0\), (29) makes the \(w_+\) sector dominant, with \(l\to\kappa\). For \(\kappa<0\), the \(w_-\) sector dominates, with \(l\to k-1\). These are the orbital angular momenta of the large component.

For the energy, let \(n=n_r+k\). Then \(N\simeq n-\zeta^2/(2k)\), and expansion of (26) to relative order \(\zeta^2\) gives
\[
E-c^2\simeq-\frac{Z^2}{2n^2}\left[1+\frac{\zeta^2}{n^2}\left(\frac nk-\frac34\right)\right]. \tag{30}
\]
The part containing \(n/k\) comes from the non-integer angular momentum. The \(-\tfrac34\) comes from the nonlinear dependence of (26) on \(\zeta^2/N^2\).

## One-electron terbium

Take the hydrogen-like terbium ion, \(Z=65\), without nuclear size, recoil or radiative corrections. The digits below describe this model, not a measured ion. Here \(\zeta=65/137.036=0.47433\). For \(j=\tfrac12\),
\[
\gamma=\sqrt{1-0.47433^2}=0.88035,\qquad l=0.88035\ \text{or}\ -0.11965.
\]
The negative \(l\) means a weakly attractive \(1/r^2\) term. It causes no collapse, since \(l(l+1)+\tfrac14=(\gamma-\tfrac12)^2\ge0\).

For the ground state, \(N=\gamma\), so \(E=c^2\gamma\) and
\[
E-c^2=-18778.87\times0.11965\simeq-2246.9\ \text{hartree}=-61.14\ \text{keV}.
\]
The nonrelativistic value is \(-2112.5\) hartree. The same number appears as \(\mathcal E\) in (19), for a reason: when \(n_r=0\), \(\lambda=\zeta E/(c\gamma)=Z/k\), hence \(\mathcal E=-\lambda^2/2=-Z^2/(2k^2)\). The relativistic shift then lies in the relation between \(\mathcal E\) and \(E\). The exponential decay is unchanged, but the radial density is proportional to \(r^{2\gamma}e^{-2Zr}\), with its maximum at \(\gamma/Z=0.01354\) bohr instead of \(1/Z=0.01538\) bohr. The 12% contraction of this maximum comes from the reduced power of \(r\).

For \(2s_{1/2}\) and \(2p_{1/2}\), \(N=1.88035\). Equation (26) gives \(E/c^2=0.96963\) and \(E-c^2=-570.39\) hartree. In the Schrödinger form the charge is \(65\times0.96963=63.03\), and
\[
\mathcal E=-\frac{63.0257^2}{2\times1.88035^2}=-561.73\ \text{hartree}.
\]
Since \(\mathcal E=(E-c^2)+(E-c^2)^2/(2c^2)\), the two energies differ by \(570.39^2/(2\times18778.87)=8.66\) hartree.

For \(2p_{3/2}\), \(\gamma=N=1.94294\) and the level is \(-535.77\) hartree. The \(2p\) splitting is \(34.63\) hartree, or \(942.2\) eV. The leading-order formula (30) gives \(Z^2\zeta^2/32=29.7\) hartree, 14% below the full Dirac–Coulomb splitting. At this charge, the expansion is only a rough guide to the splitting.

The \(2s_{1/2}\) norm consists of \(0.056\) from \(\Lambda=+\gamma\), \(1.157\) from \(\Lambda=-\gamma\), and \(-0.213\) from the cross term. For \(2p_{1/2}\) the first two numbers are exchanged. Equation (29) explains the inverted ratio: for \(\kappa=1\) it is \((0.96963+0.88035)/(0.96963-0.88035)=20.7\). Because \(w_+\) and \(w_-\) have the same shapes and relative sign in both states, the cross term is the same multiple of \(\sqrt{S_+S_-}\) in both. Since the three parts add to 1, inverting \(S_+/S_-\) exchanges \(S_+\) and \(S_-\) and leaves the cross term unchanged.

The boundary condition also matters numerically. Equation (18) with \(w_-\sim r^{1-\gamma}\) would allow a whole series \(N=n'+1-\gamma\), \(n'=0,1,2,\ldots\) By (26), the first member, \(N=0.11965\), lies at \(-14186\) hartree, far below \(1s\). The next, \(N=2-\gamma=1.11965\), is a level at \(-1487.6\) hartree between \(1s\) and \(2s\). Its companion behaves as \(r^{-0.880}\) and is not normalisable. This false level also solves the first-order equation (14), so only the condition at the origin excludes it. Direct integration of (14) outward from a small radius \(r_0\) with an arbitrary start imposes that condition approximately, because the \(r^\gamma\) solution outgrows the \(r^{-\gamma}\) one and the unwanted admixture falls as \((r_0/r)^{2\gamma}\). For \(Z=65\) and \(r_0=10^{-8}/Z\) this factor is negligible. As \(\gamma\to0\) it is not: at \(Z=137\), \(\gamma=0.023\), the same \(r_0\) leaves a factor near \(0.4\) at \(r=1/Z\), and the integration must be started on the regular eigenvector of \(\Lambda\). For \(\kappa=-1,1,-2\) this integration gave the seven expected levels with \(n\le3\), as listed in the numerical output, and their wavefunctions agreed with (16) and (27).

For a point nucleus, square integrability alone fixes the \(j=\tfrac12\) solution up to \(Z=118\). At \(\zeta=1\) the two Temple eigenvalues merge and the diagonalisation fails. Beyond it \(\gamma\) is imaginary, and both solutions oscillate as \(r^{\pm i|\gamma|}\) with equal magnitude near the origin, so regularity no longer selects one. The point-nucleus model then needs additional short-distance information, such as a finite nuclear charge distribution.

## Values computed for the example and the checks

```
Nuclear charge Z = 65
Speed of light c = 137.035999 a.u.
Rest energy c^2 = 18778.8651 hartree
Coupling zeta = Z/c = 0.474328
gamma for j=1/2 = 0.880348; l = 0.880348 or -0.119652
gamma for j=3/2 = 1.942939; l = 1.942939 or 0.942939
Largest Z below sqrt(3)/2 * c: 118
Largest error, Cartesian operator identities: 4.7e-125
Largest error, Temple eigenvalues: 6.0e-15
zeta=1, j=1/2: null space of Lambda 4, of Lambda^2 8
Level energies E - c^2 in hartree (N; formula; direct integration):
  1s1/2: 0.880348; -2246.92422; -2246.92422
  2s1/2: 1.880348; -570.39369; -570.39369
  3s1/2: 2.880348; -249.56378; -249.56378
  2p1/2: 1.880348; -570.39369; -570.39369
  3p1/2: 2.880348; -249.56378; -249.56378
  2p3/2: 1.942939; -535.76783; -535.76783
  3p3/2: 2.942939; -239.26097; -239.26097
Largest relative wavefunction difference: 7.2e-10
Schroedinger form (effective charge; effective energy in hartree):
  1s1/2: 57.22264; -2112.5000
  2s1/2: 63.02567; -561.7311
  2p3/2: 63.14553; -528.1250
Norm parts (Lambda=+gamma; Lambda=-gamma; cross term):
  1s1/2: 0.00000; 1.00000; 0.00000
  2s1/2: 0.05585; 1.15726; -0.21311
  2p1/2: 1.15726; 0.05585; -0.21311
  2p3/2: 0.00000; 1.00000; 0.00000
Nonrelativistic n=1 energy: -2112.5000 hartree
Nonrelativistic n=2 energy: -528.1250 hartree
1s1/2 energy: -2246.9242 hartree = -61.1419 keV
2p3/2 - 2p1/2: 34.6259 hartree = 942.22 eV
1s density maximum, gamma/Z: 0.013544 bohr
1s density maximum, direct integration grid: 0.013556 bohr
Nonrelativistic 1s density maximum, 1/Z: 0.015385 bohr
False level: N = 2-gamma = 1.119652, -1487.6336 hartree
False level: small-r exponent of w_plus = -0.880348
```
